# Threshold shift from one trapped electron: plate law and edge correction: test program

```python
"""
Result under test: one trapped electron, spread as a sheet over gate area A at the
insulator/channel interface, shifts the threshold by e/(C A), C = 3.9 eps0/EOT.
EOT: equivalent oxide thickness; kappa: relative permittivity; threshold: the gate
voltage at which the channel reaches a chosen electron density.
Independent roads: nonlinear layered Poisson solution, and direct Coulomb averages,
which approach the plate value for large areas. Randomly scattered traps test only
the counting statistics: each trap is assigned the shift e/(C A).
SI units inside unless a name ends in _nm.
"""
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k, m_e, pi
from scipy.optimize import brentq

KAPPA_SIO2 = 3.9
nm = 1e-9
length_nm, width_nm, eot_nm = 10.0, 20.0, 1.0
temperature = 300.0
thermal_voltage = k * temperature / e
area = length_nm * width_nm * nm**2
cap_area = KAPPA_SIO2 * epsilon_0 / (eot_nm * nm)
shift = e / (cap_area * area)

# Rough typical values for an ultrathin SnO2 channel and a generic high-k film
mass_ratio, kappa_channel, channel_nm = 0.3, 12.0, 2.0
kappa_high = 20.0
high_nm = eot_nm * kappa_high / KAPPA_SIO2
back_nm = 20.0
CELLS = 8  # cells per layer; layer boundaries and centres are nodes


class Device:
    """Layers from top gate to grounded back gate; electrons at channel centre."""

    def __init__(self, insulator, mass=mass_ratio):
        layers = insulator + [(channel_nm, kappa_channel), (back_nm, KAPPA_SIO2)]
        link = np.concatenate([np.full(CELLS, kap * epsilon_0 * CELLS / (t * nm))
                               for t, kap in layers])
        matrix = (np.diag(link[:-1] + link[1:])
                  - np.diag(link[1:-1], 1) - np.diag(link[1:-1], -1))
        self.green = np.linalg.inv(matrix)
        self.front = CELLS * len(insulator)
        self.plane = self.front + CELLS // 2
        self.rear = self.front + CELLS
        self.gate_gain = self.green[self.plane - 1, 0] * link[0]
        self.states = mass * m_e / (pi * hbar**2) * k * temperature

    def density(self, gate_voltage, trap_node=None):
        row = self.green[self.plane - 1]
        base = self.gate_gain * gate_voltage
        if trap_node is not None:
            base -= row[trap_node - 1] * e / area

        def electrons(phi):
            return self.states * np.logaddexp(0.0, (phi - 0.3) / thermal_voltage)

        def mismatch(phi):
            return base - row[self.plane - 1] * e * electrons(phi) - phi

        return electrons(brentq(mismatch, -5.0, 5.0, xtol=1e-14))

    def threshold(self, target, trap_node=None):
        return brentq(lambda v: np.log(self.density(v, trap_node) / target),
                      -1.0, 3.0, xtol=1e-12)

    def trap_shift(self, target, trap_node):
        return self.threshold(target, trap_node) - self.threshold(target)


# Interface trap: different stacks of equal EOT, masses and threshold densities
target_density = 1e15
high_stack = [(high_nm, kappa_high)]
mixed_stack = [(0.7 * high_nm, kappa_high), (0.3 * eot_nm, KAPPA_SIO2)]
device = Device(high_stack)
solved_shift = device.trap_shift(target_density, device.front)
for stack in (high_stack, mixed_stack, [(eot_nm, KAPPA_SIO2)]):
    for mass in (0.2, 0.4):
        for target in (1e15, 1e17):
            trial = Device(stack, mass)
            assert abs(trial.trap_shift(target, trial.front) / shift - 1) < 1e-6

# Traps inside the insulator: weight is the EOT between gate and trap
half_shift = device.trap_shift(target_density, CELLS // 2)
near_gate_shift = device.trap_shift(target_density, 1)
mixed = Device(mixed_stack)
junction_shift = mixed.trap_shift(target_density, CELLS)
assert abs(half_shift / shift - 0.5) < 1e-6
assert abs(near_gate_shift / shift - 1 / CELLS) < 1e-6
assert abs(junction_shift / shift - 0.7) < 1e-6

# Trap at the rear face of the channel
cap_half = kappa_channel * epsilon_0 / (0.5 * channel_nm * nm)
cap_back = KAPPA_SIO2 * epsilon_0 / (back_nm * nm)
rear_shift = device.trap_shift(target_density, device.rear)
rear_formula = (e / area * cap_half / (cap_half + cap_back)
                * (1 / cap_area + 1 / cap_half))
assert abs(rear_shift / rear_formula - 1) < 1e-6

# Density change at fixed gate voltage
cap_top = 1 / (1 / cap_area + 1 / cap_half)
cap_bottom = 1 / (1 / cap_half + 1 / cap_back)
coupling = cap_top / (cap_top + cap_bottom)
dilute_factor = np.exp(-coupling * shift / thermal_voltage)


def density_ratio(target):
    return device.density(device.threshold(target), device.front) / target


assert abs(density_ratio(1e11) / dilute_factor - 1) < 1e-3
ratio_at_target = density_ratio(target_density)
assert dilute_factor < ratio_at_target < 1


# Coulomb average over a charged rectangle below a wide grounded gate,
# with the same permittivity above and below the charged plane
def coulomb_volt_nm(kappa):
    return e / (4 * pi * epsilon_0 * kappa * nm)


def rectangle_mean(l_nm, w_nm, d_nm, kappa):
    x, weight = np.polynomial.legendre.leggauss(100)
    corner = np.arctan2(w_nm, l_nm)
    total = 0.0
    for low, high in ((0.0, corner), (corner, pi / 2)):
        angles = low + (high - low) * (x + 1) / 2
        for angle, w_angle in zip(angles, weight * (high - low) / 2):
            c, s = np.cos(angle), np.sin(angle)
            reach = min(l_nm / c, w_nm / s)
            top = np.arcsinh(reach / (2 * d_nm))
            t = top * (x + 1) / 2
            r = 2 * d_nm * np.sinh(t)
            # 1 - tanh(t), written without cancellation
            screened = 2 / (np.exp(2 * t) + 1)
            values = ((l_nm - r * c) * (w_nm - r * s) * screened
                      * 2 * d_nm * np.cosh(t))
            total += w_angle * np.sum(weight * values) * top / 2
    return 4 * coulomb_volt_nm(kappa) * total / (l_nm * w_nm)**2


def point_potential(r_nm, d_nm, kappa):
    return coulomb_volt_nm(kappa) * (1 / r_nm - 1 / np.sqrt(r_nm**2 + 4 * d_nm**2))


spread_high = rectangle_mean(length_nm, width_nm, high_nm, kappa_high)
spread_thin = rectangle_mean(length_nm, width_nm, eot_nm, KAPPA_SIO2)
scales = (1, 10, 100, 1000)
plate_fraction = [rectangle_mean(s * length_nm, s * width_nm, high_nm, kappa_high)
                  / (shift / s**2) for s in scales]
assert np.all(np.diff(plate_fraction) > 0)
assert 0.99 < plate_fraction[-1] < 1

rng = np.random.default_rng(7)
pairs = 1_000_000
dx = length_nm * (rng.random(pairs) - rng.random(pairs))
dy = width_nm * (rng.random(pairs) - rng.random(pairs))
distance = np.hypot(dx, dy)
# sampling noise of the random pairs is below one percent
for d_nm, kappa, mean in ((high_nm, kappa_high, spread_high),
                          (eot_nm, KAPPA_SIO2, spread_thin)):
    sampled = np.mean(point_potential(distance, d_nm, kappa))
    assert abs(sampled / mean - 1) < 0.02

# Random traps scattered over a large field, then counted device by device
trap_density = 5e15
field_nm = 20000.0
trap_count = int(round(trap_density * (field_nm * nm)**2))
x_trap = field_nm * rng.random(trap_count)
y_trap = field_nm * rng.random(trap_count)


def random_sigma(area_m2):
    return e / cap_area * np.sqrt(trap_density / area_m2)


sampled_sigma = []
for s in (1, 2, 4):
    columns = int(round(field_nm / (s * length_nm)))
    rows = int(round(field_nm / (s * width_nm)))
    index = ((x_trap / (s * length_nm)).astype(int) * rows
             + (y_trap / (s * width_nm)).astype(int))
    counts = np.bincount(index, minlength=columns * rows)
    sampled_sigma.append(np.std(counts) * e / (cap_area * area * s**2))
    # sampling noise is a few tenths of a percent
    assert abs(sampled_sigma[-1] / random_sigma(area * s**2) - 1) < 0.015


# Rough tunnelling factors at zero field: barrier in eV, mass in electron masses
def tunnelling(thickness_nm, barrier_ev, mass):
    decay = np.sqrt(2 * mass * m_e * barrier_ev * e) / hbar
    return np.exp(-2 * decay * thickness_nm * nm)


tunnel_thin = tunnelling(eot_nm, 3.0, 0.4)
tunnel_high = tunnelling(high_nm, 1.5, 0.2)
assert tunnel_high < tunnel_thin
drop = 0.5
MV_CM = 1e8

print(f"gate length, width: {length_nm:.0f}, {width_nm:.0f} nm")
print(f"gate area: {area / nm**2:.0f} nm^2; EOT: {eot_nm:.1f} nm")
print(f"capacitance per area: {cap_area * 100:.3f} uF/cm^2")
print(f"gate capacitance: {cap_area * area * 1e18:.3f} aF")
print(f"one-electron sheet density: {1e-4 / area:.2e} cm^-2")
print(f"threshold shift, formula: {shift * 1e3:.2f} mV")
print(f"threshold shift, Poisson solution: {solved_shift * 1e3:.2f} mV")
print(f"SnO2 mass (rough): {mass_ratio:.1f} m_e; kappa (rough): {kappa_channel:.0f}")
print(f"SnO2 thickness: {channel_nm:.1f} nm; back SiO2: {back_nm:.0f} nm")
print(f"high-k kappa: {kappa_high:.0f}; physical thickness: {high_nm:.2f} nm")
print(f"threshold electron density: {target_density * 1e-4:.1e} cm^-2")
print(f"mean channel electrons at threshold: {target_density * area:.2f}")
print(f"temperature: {temperature:.0f} K; kT/e: {thermal_voltage * 1e3:.2f} mV")
print(f"gate coupling at low density: {coupling:.3f}")
print(f"density factor, dilute limit: {dilute_factor:.3f}")
print(f"density factor, at threshold density: {ratio_at_target:.3f}")
print(f"shift, trap at half insulator depth: {half_shift * 1e3:.2f} mV")
print(f"shift, trap 1/8 of depth from gate: {near_gate_shift * 1e3:.2f} mV")
print(f"shift, trap at 0.7 of EOT in mixed stack: {junction_shift * 1e3:.2f} mV")
print(f"shift, trap at rear of channel: {rear_shift * 1e3:.2f} mV")
print(f"random trap density: {trap_density * 1e-4:.1e} cm^-2")
print(f"mean traps in example device: {trap_density * area:.2f}")
for l_nm, w_nm in ((5, 10), (10, 20), (20, 40), (100, 200)):
    a = l_nm * w_nm * nm**2
    print(f"{l_nm} x {w_nm} nm: one electron {e / (cap_area * a) * 1e3:.3f} mV, "
          f"random sigma {random_sigma(a) * 1e3:.2f} mV")
for s, sigma in zip((1, 2, 4), sampled_sigma):
    print(f"sampled sigma, sides times {s}: {sigma * 1e3:.2f} mV")
print(f"area for a 1 mV one-electron shift: {e / cap_area / 1e-3 / nm**2:.0f} nm^2")
print(f"area for a kT/e shift: {e / cap_area / thermal_voltage / nm**2:.0f} nm^2")
print(f"mean with lateral spreading, 1 nm SiO2: {spread_thin * 1e3:.2f} mV")
print(f"same, as fraction of plate value: {spread_thin / shift:.3f}")
print(f"mean with lateral spreading, high-k: {spread_high * 1e3:.2f} mV")
for s, fraction in zip(scales, plate_fraction):
    print(f"high-k fraction of plate value, sides times {s}: {fraction:.3f}")
for name, d_nm, kappa in (("1 nm SiO2", eot_nm, KAPPA_SIO2),
                          ("high-k", high_nm, kappa_high)):
    for r_nm in (2.0, 5.0):
        local = point_potential(r_nm, d_nm, kappa) * 1e3
        print(f"point-electron potential size at {r_nm:.0f} nm, {name}: {local:.1f} mV")
print(f"tunnelling factor, 1 nm SiO2 (3.0 eV, 0.4 m_e, rough): {tunnel_thin:.1e}")
print(f"tunnelling factor, high-k (1.5 eV, 0.2 m_e, rough): {tunnel_high:.1e}")
print(f"field change in high-k from one electron, fixed channel density: {shift / (high_nm * nm) / MV_CM:.3f} MV/cm")
print(f"field in high-k at {drop:.1f} V drop: {drop / (high_nm * nm) / MV_CM:.2f} MV/cm")
print(f"field in 1 nm SiO2 at {drop:.1f} V drop: {drop / (eot_nm * nm) / MV_CM:.2f} MV/cm")
print("every check passed")
```

Output:

```
gate length, width: 10, 20 nm
gate area: 200 nm^2; EOT: 1.0 nm
capacitance per area: 3.453 uF/cm^2
gate capacitance: 6.906 aF
one-electron sheet density: 5.00e+11 cm^-2
threshold shift, formula: 23.20 mV
threshold shift, Poisson solution: 23.20 mV
SnO2 mass (rough): 0.3 m_e; kappa (rough): 12
SnO2 thickness: 2.0 nm; back SiO2: 20 nm
high-k kappa: 20; physical thickness: 5.13 nm
threshold electron density: 1.0e+11 cm^-2
mean channel electrons at threshold: 0.20
temperature: 300 K; kT/e: 25.85 mV
gate coupling at low density: 0.939
density factor, dilute limit: 0.431
density factor, at threshold density: 0.487
shift, trap at half insulator depth: 11.60 mV
shift, trap 1/8 of depth from gate: 2.90 mV
shift, trap at 0.7 of EOT in mixed stack: 16.24 mV
shift, trap at rear of channel: 30.25 mV
random trap density: 5.0e+11 cm^-2
mean traps in example device: 1.00
5 x 10 nm: one electron 92.796 mV, random sigma 46.40 mV
10 x 20 nm: one electron 23.199 mV, random sigma 23.20 mV
20 x 40 nm: one electron 5.800 mV, random sigma 11.60 mV
100 x 200 nm: one electron 0.232 mV, random sigma 2.32 mV
sampled sigma, sides times 1: 23.22 mV
sampled sigma, sides times 2: 11.61 mV
sampled sigma, sides times 4: 5.81 mV
area for a 1 mV one-electron shift: 4640 nm^2
area for a kT/e shift: 179 nm^2
mean with lateral spreading, 1 nm SiO2: 17.27 mV
same, as fraction of plate value: 0.744
mean with lateral spreading, high-k: 9.16 mV
high-k fraction of plate value, sides times 1: 0.395
high-k fraction of plate value, sides times 10: 0.837
high-k fraction of plate value, sides times 100: 0.973
high-k fraction of plate value, sides times 1000: 0.996
point-electron potential size at 2 nm, 1 nm SiO2: 54.1 mV
point-electron potential size at 5 nm, 1 nm SiO2: 5.3 mV
point-electron potential size at 2 nm, high-k: 29.1 mV
point-electron potential size at 5 nm, high-k: 8.1 mV
tunnelling factor, 1 nm SiO2 (3.0 eV, 0.4 m_e, rough): 1.3e-05
tunnelling factor, high-k (1.5 eV, 0.2 m_e, rough): 3.2e-13
field change in high-k from one electron, fixed channel density: 0.045 MV/cm
field in high-k at 0.5 V drop: 0.97 MV/cm
field in 1 nm SiO2 at 0.5 V drop: 5.00 MV/cm
every check passed
```
